# Image potential and donor ionisation energy in a dielectric nanowire: a numerical check

```python
"""
Result under test: a donor on the axis of a wire (radius R, permittivity eps_in)
in a medium eps_out < eps_in has ionisation energy
    E_I = Ry* + F*C/(eps_in*R) + hbar*omega + O(1/R^2),  hbar*omega ~ R^(-3/2).
C = e^2/(4 pi eps0); a* and Ry* are the bulk donor radius and energy.
F = (2/pi) * integral of A_0(x) dx, with A_m the image coefficient of the
cylinder for angular number m and x = k*R.
Solver units: length R, energy U = C/(eps_in*R); u = R/a*; ratio = eps_in/eps_out.
The electron's own image energy is (U/2)*S(rho/R), with S(0) = F.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import ive, kve, iv, kv, j0, j1, jn_zeros

pi = np.pi


def gauss_panels(edges, n):
    t, w = np.polynomial.legendre.leggauss(n)
    edges = np.asarray(edges, float)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * t).ravel(), (half * w).ravel()


def k_nodes(m):
    """Quadrature nodes and weights for x = k*R on (0, infinity)."""
    v, w = gauss_panels([0, 1], 160)
    x = (m + 1) * v**2 / (1 - v)
    w = w * (m + 1) * (2 * v - v**2) / (1 - v)**2
    # the integrand is flat at x << m; the floor avoids overflow of K_m
    floor = 0.1 * m if m > 20 else 0.0
    return np.clip(x, floor, 1e4), w


def interface_factor(m, x, ratio):
    """A_m * I_m(x) / K_m(x)."""
    p = kve(abs(m - 1), x) / kve(m, x) + m / x     # |K_m'|/K_m
    q = ive(m + 1, x) / ive(m, x) + m / x          # I_m'/I_m
    return (ratio - 1) * p / (ratio * q + p)


def image_term(m, x, r, r0, ratio):
    """A_m(x) I_m(x r) I_m(x r0), arranged to avoid overflow."""
    return (interface_factor(m, x, ratio) * (kve(m, x) * ive(m, x * r))
            * (ive(m, x * r0) / ive(m, x)) * np.exp(-x * (2 - r - r0)))


@lru_cache(maxsize=None)
def self_image(ratio):
    """S(r) as a function; S*(1-r^2) stays finite up to the surface."""
    r = np.linspace(0, 0.98, 50)
    total = np.zeros_like(r)
    for m in range(301):
        use = r**(2 * m) > 1e-14
        x, w = k_nodes(m)
        term = image_term(m, x[:, None], r[use], r[use], ratio)
        total[use] += (1 if m == 0 else 2) * 2 / pi * (w @ term)
    gamma = (ratio - 1) / (ratio + 1)
    spline = CubicSpline(np.append(r, 1.0),
                         np.append(total * (1 - r**2), gamma))
    return lambda q: spline(q) / (1 - q * q)


def subband_energy(u, ratio, mass_perp=1.0):
    """Lowest energy of the free electron in the wire, in U."""
    zeros = jn_zeros(0, 30)
    q, w = gauss_panels([0, 1], 200)
    f = j0(np.outer(zeros, q)) * (np.sqrt(2) / abs(j1(zeros)))[:, None]
    h = (f * (w * q * 0.5 * self_image(ratio)(q))) @ f.T
    h += np.diag(zeros**2) / (2 * u * mass_perp)
    return np.linalg.eigvalsh(h)[0]


def orthonormaliser(overlap):
    d = 1 / np.sqrt(np.diag(overlap))
    lam, vec = np.linalg.eigh(overlap * np.outer(d, d))
    keep = lam > 1e-8
    return d[:, None] * vec[:, keep] / np.sqrt(lam[keep])


def donor_state(u, ratio, mass_perp=1.0, mass_z=1.0):
    """Donor ground level in U, and contact density over 1/(pi a*^3)."""
    size = max(u, 1.0)
    depth = int(np.ceil(np.log2(300 * size)))
    q, w = gauss_panels(np.append(0, 2.0**np.arange(-depth, 1)), 24)
    w = w * q
    low, high = 0.03 * u**2, 400 * size**2
    beta = np.geomspace(low, high, int(np.log(high / low) / np.log(2.6)) + 2)
    alpha = beta[beta > 0.5][:, None]
    zeros = jn_zeros(0, 12)[:, None]
    g = np.exp(-alpha * q**2)
    f = np.vstack([j0(zeros * q), (1 - q**2) * g])
    df = np.vstack([-zeros * j1(zeros * q),
                    (-2 * q - 2 * alpha * q * (1 - q**2)) * g])
    xr = orthonormaliser((f * w) @ f.T)
    f0 = xr.T @ np.ones(len(f))
    f, df = xr.T @ f, xr.T @ df
    p = beta[:, None] + beta
    s = np.sqrt(pi / p)
    xz = orthonormaliser(s)
    g0 = xz.T @ np.ones(len(beta))
    h_r = (df * w) @ df.T / (2 * u * mass_perp)
    h_r += (f * (w * 0.5 * self_image(ratio)(q))) @ f.T
    h_z = xz.T @ (2 * np.outer(beta, beta) / p * s) @ xz / (2 * u * mass_z)
    # direct attraction: 1/r = (2/sqrt(pi)) * integral of exp(-g^2 r^2) dg
    step = 0.3
    sg = np.exp(np.arange(np.log(1e-6 * u), np.log(300 * size), step))
    x, wx = k_nodes(0)
    rad = np.vstack([
        -(2 / np.sqrt(pi) * step * sg)[:, None] * np.exp(-np.outer(sg, q)**2),
        -(2 / pi * wx)[:, None] * image_term(0, x[:, None], q, 0.0, ratio)])
    zed = np.concatenate([np.sqrt(pi / (p + sg[:, None, None]**2)),
                          s * np.exp(-x[:, None, None]**2 / (4 * p))])
    rad_m = (f * w)[None] * rad[:, None, :] @ f.T
    zed_m = xz.T @ zed @ xz
    nr, nz = len(h_r), len(h_z)
    pot = np.tensordot(rad_m, zed_m, axes=(0, 0)).transpose(0, 2, 1, 3)
    h = pot.reshape(nr * nz, nr * nz)
    h = h + np.kron(h_r, np.eye(nz)) + np.kron(np.eye(nr), h_z)
    e, c = eigh((h + h.T) / 2, subset_by_index=[0, 0])
    psi0 = np.kron(f0, g0) @ c[:, 0]
    return e[0], psi0**2 / (2 * u**3)


def binding(u, ratio, mass_perp=1.0, mass_z=1.0):
    return (subband_energy(u, ratio, mass_perp)
            - donor_state(u, ratio, mass_perp, mass_z)[0])


# ---------------- parameters of the example (rough, silicon-like) -----------
eps_in, eps_out, mass = 11.7, 1.0, 0.30
ratio = eps_in / eps_out
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9            # eV nm
kin0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18         # eV nm^2
a_star = 2 * kin0 / mass * eps_in / coulomb                     # nm
ry_star = 1e3 * coulomb / (2 * eps_in * a_star)                 # meV


def unit(R):
    return 1e3 * coulomb / (eps_in * R)                         # meV


# ---------------- image potential: matching in real space -------------------
def potential_inside(r, r0, phi, z):
    total = 1 / np.sqrt(r * r + r0 * r0 - 2 * r * r0 * np.cos(phi) + z * z)
    for m in range(41):
        x, w = k_nodes(m)
        total += ((1 if m == 0 else 2) * 2 / pi * np.cos(m * phi)
                  * np.sum(w * np.cos(x * z) * image_term(m, x, r, r0, ratio)))
    return total


def potential_outside(r, r0, phi, z):
    total = 0.0
    for m in range(41):
        x, w = k_nodes(m)
        wave = kve(m, x * r) * ive(m, x * r0) * np.exp(-x * (r - r0))
        wave = wave * (1 + interface_factor(m, x, ratio))
        total += ((1 if m == 0 else 2) * 2 / pi * np.cos(m * phi)
                  * np.sum(w * np.cos(x * z) * wave))
    return total


place, h = (0.5, 0.7, 0.4), 2e-4
v_in, v_out = potential_inside(1.0, *place), potential_outside(1.0, *place)
d_in = ratio * (potential_inside(1 + h, *place)
                - potential_inside(1 - h, *place)) / (2 * h)
d_out = (potential_outside(1 + h, *place)
         - potential_outside(1 - h, *place)) / (2 * h)
assert abs(v_in / v_out - 1) < 1e-4
assert abs(d_in / d_out - 1) < 1e-3

# F from the form simplified with the Wronskian, against the general sum
S = self_image(ratio)
F = float(S(0.0))
F_short = 2 / pi * quad(
    lambda x: (ratio - 1) * x * kv(0, x) * kv(1, x)
    / (1 + (ratio - 1) * x * iv(1, x) * kv(0, x)), 1e-12, 30, limit=400)[0]
assert abs(F / F_short - 1) < 1e-5

# far from the donor the outer medium alone screens
far = 100.0
far_image = 2 / pi * quad(lambda x: image_term(0, x, 0.0, 0.0, ratio),
                          1e-9, 20, weight='cos', wvar=far, limit=400)[0]
far_ratio = far * (1 / far + far_image) / ratio
assert abs(far_ratio - 1) < 0.03

# near the wall S grows as the plane image does (differences drop constants)
gamma = (ratio - 1) / (ratio + 1)
plane_ratio = float((S(0.98) - S(0.96)) / (gamma / 2 * (1 / 0.02 - 1 / 0.04)))
assert abs(plane_ratio - 1) < 0.08

# ---------------- solver and large-radius law -------------------------------
e_bulk, contact_bulk = donor_state(20.0, 1.0)
bulk_check = -2 * e_bulk / 20.0                    # in Ry*, must be 1
assert abs(bulk_check - 1) < 2e-3

x, w = k_nodes(0)
curv = 0.0
for m in (0, 1):
    a_m = (interface_factor(m, x, ratio) * kve(m, x) / ive(m, x)
           * np.exp(-2 * x))
    curv += np.sum(w * x**2 * a_m) / pi

rest = [subband_energy(v, ratio) - F / 2 - np.sqrt(curv / v)
        for v in (2000.0, 8000.0)]
rest_power = np.log(rest[0] / rest[1]) / np.log(4)
assert abs(rest_power - 1) < 0.2                   # O(1/u) in U: O(1/R^2)

u_big = 50.0
bound_error = 2 / u_big * (donor_state(u_big, ratio)[0] + u_big / 2 + F / 2)
assert abs(bound_error) < 2e-3                     # in Ry*

# ---------------- ionisation energies ---------------------------------------
radii = [2.0, 3.0, 5.0, 10.0, 20.0]
energy, formula = {}, {}
for R in radii:
    u = R / a_star
    energy[R] = unit(R) * binding(u, ratio)
    formula[R] = ry_star + unit(R) * (F + np.sqrt(curv / u))
assert abs(formula[20.0] / energy[20.0] - 1) < 0.05
power = (np.log((energy[2.0] - ry_star) / (energy[20.0] - ry_star))
         / np.log(10))
assert 0.85 < power < 1.15

R = 5.0
u = R / a_star
plain = unit(R) * binding(u, 1.0)                  # no dielectric mismatch
assert energy[R] - ry_star > 3 * (plain - ry_star) > 0

tiny = [binding(v, ratio) / v for v in (2.5e-4, 5e-4)]
tiny_power = np.log(tiny[0] / tiny[1]) / np.log(2)
assert 0 < tiny_power < 0.65                       # slower than 1/R

# ---------------- neglected effects at R = 5 nm ------------------------------
m_t, m_l = 0.19, 0.92                              # rough silicon masses
m_cross = 2 / (1 / m_t + 1 / m_l)
four = unit(R) * binding(u, ratio, m_cross / mass, m_t / mass)
two = unit(R) * binding(u, ratio, m_t / mass, m_l / mass)
eps_oxide = 3.9
oxide = unit(R) * binding(u, eps_in / eps_oxide)
off_axis = unit(R) * float(S(0.5) - S(0.0)) / 2
contact = donor_state(u, ratio)[1] / contact_bulk
rough_bulk = 45.0                                  # meV, rough shallow donor
cell_bulk = rough_bulk - ry_star
barrier = 4.0                                      # eV, rough
leak = np.sqrt(kin0 / barrier) / mass              # nm
temperature = 300.0
kT = 1e3 * const.k * temperature / const.e         # meV
thermal = np.sqrt(4 * pi * kin0 / mass / (kT / 1e3))           # nm
states = quad(lambda k: np.exp(-kin0 / mass * k * k / (kT / 1e3)) / pi,
              -np.inf, np.inf)[0]
assert abs(states * thermal / 2 - 1) < 1e-6
doping = 1e17                                      # cm^-3


def ionised_fraction(mass_action, density):
    y = mass_action / density
    return 2 / (1 + np.sqrt(1 + 4 / y))


line = doping * 1e-21 * pi * R**2                  # donors per nm of wire
frac_wire = ionised_fraction(np.exp(-energy[R] / kT) / thermal, line)
frac_bulk = ionised_fraction(np.exp(-ry_star / kT) / thermal**3,
                             doping * 1e-21)

# ---------------- output -----------------------------------------------------
print(f"eps_in, eps_out: {eps_in}, {eps_out}; mass: {mass:.2f} m0")
print(f"C = e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"bulk donor radius a*: {a_star:.3f} nm")
print(f"bulk donor energy Ry*: {ry_star:.2f} meV")
print(f"matching, potential inside/outside: {v_in / v_out:.7f}")
print(f"matching, normal displacement in/out: {d_in / d_out:.6f}")
print(f"image number F: {F:.4f}; short form: {F_short:.4f}")
print(f"curvature number s: {curv:.4f}")
print(f"far potential at 100 R over C/(eps_out z): {far_ratio:.4f}")
print(f"growth of S near wall over plane image: {plane_ratio:.4f}")
print(f"solver, bulk energy: {bulk_check:.5f} Ry*")
print(f"bound-level law, error at R = 50 a*: {bound_error:.5f} Ry*")
print(f"free-level remainder falls as R^-{1 + rest_power:.3f}")
print(f"coefficient F*C/eps_in: {unit(1.0) * F:.1f} meV nm")
print("R (nm) | E_I (meV) | large-R formula (meV) | (E_I-Ry*)R (meV nm)")
for q in radii:
    print(f"{q:5.1f} | {energy[q]:7.1f} | {formula[q]:7.1f} | "
          f"{(energy[q] - ry_star) * q:7.1f}")
print(f"effective power of 1/R, 2 to 20 nm: {power:.3f}")
print(f"formal power at R = 0.00025 to 0.0005 a*: {tiny_power:.3f}")
print("Main case R = 5 nm:")
print(f"U = C/(eps_in R): {unit(R):.2f} meV; R/a*: {u:.3f}")
print(f"donor image attraction on axis W(0): {unit(R) * F:.1f} meV")
print(f"electron self-image on axis: {unit(R) * F / 2:.1f} meV")
print(f"oscillator term: {unit(R) * np.sqrt(curv / u):.1f} meV")
print(f"subband edge with images: {unit(R) * subband_energy(u, ratio):.1f} meV")
print(f"subband edge, no mismatch: {unit(R) * subband_energy(u, 1.0):.1f} meV")
print(f"E_I: {energy[R]:.1f} meV = {energy[R] / 1e3:.4f} eV")
print(f"E_I without dielectric mismatch: {plain:.1f} meV")
print("Neglected effects at R = 5 nm:")
print(f"valley masses m_t, m_l: {m_t}, {m_l} m0; cross mean {m_cross:.3f} m0")
print(f"E_I, valleys across the axis (harmonic mean of cross masses): {four:.1f} meV")
print(f"E_I, valleys along the axis: {two:.1f} meV")
print(f"E_I in thick oxide (eps {eps_oxide}): {oxide:.1f} meV")
print(f"donor at R/2, image terms alone (orbit distortion by the wall, left out, makes the net change in E_I negative): {off_axis:+.1f} meV")
print(f"contact density over bulk: {contact:.2f}")
print(f"rough bulk donor: {rough_bulk:.0f} meV; cell shift {cell_bulk:.1f} meV")
print(f"central-cell shift in wire: {cell_bulk * contact:.0f} meV")
print(f"wall leakage ({barrier:.0f} eV): {leak:.2f} nm, {100 * leak / R:.1f} % of R")
print(f"kT at {temperature:.0f} K: {kT:.2f} meV; thermal length {thermal:.2f} nm")
print(f"doping {doping:.0e} cm^-3: one donor per {1 / line:.0f} nm of wire")
print(f"ionised fraction, wire (all donors on axis): {100 * frac_wire:.1f} %")
print(f"ionised fraction, bulk: {100 * frac_bulk:.1f} %")
print("all tests passed")
```

Running it gives:

```
eps_in, eps_out: 11.7, 1.0; mass: 0.30 m0
C = e^2/(4 pi eps0): 1.4400 eV nm
bulk donor radius a*: 2.064 nm
bulk donor energy Ry*: 29.82 meV
matching, potential inside/outside: 1.0000000
matching, normal displacement in/out: 1.000000
image number F: 5.4417; short form: 5.4417
curvature number s: 1.2759
far potential at 100 R over C/(eps_out z): 1.0083
growth of S near wall over plane image: 1.0247
solver, bulk energy: 0.99998 Ry*
bound-level law, error at R = 50 a*: 0.00005 Ry*
free-level remainder falls as R^-2.007
coefficient F*C/eps_in: 669.7 meV nm
R (nm) | E_I (meV) | large-R formula (meV) | (E_I-Ry*)R (meV nm)
  2.0 |   429.5 |   435.3 |   799.4
  3.0 |   297.1 |   291.5 |   801.8
  5.0 |   188.2 |   181.6 |   792.1
 10.0 |   105.8 |   103.1 |   759.5
 20.0 |    66.2 |    65.5 |   727.5
effective power of 1/R, 2 to 20 nm: 1.041
formal power at R = 0.00025 to 0.0005 a*: 0.471
Main case R = 5 nm:
U = C/(eps_in R): 24.61 meV; R/a*: 2.423
donor image attraction on axis W(0): 133.9 meV
electron self-image on axis: 67.0 meV
oscillator term: 17.9 meV
subband edge with images: 101.6 meV
subband edge, no mismatch: 29.4 meV
E_I: 188.2 meV = 0.1882 eV
E_I without dielectric mismatch: 52.9 meV
Neglected effects at R = 5 nm:
valley masses m_t, m_l: 0.19, 0.92 m0; cross mean 0.315 m0
E_I, valleys across the axis (harmonic mean of cross masses): 182.0 meV
E_I, valleys along the axis: 198.5 meV
E_I in thick oxide (eps 3.9): 87.4 meV
donor at R/2, image terms alone (orbit distortion by the wall, left out, makes the net change in E_I negative): +5.0 meV
contact density over bulk: 1.61
rough bulk donor: 45 meV; cell shift 15.2 meV
central-cell shift in wire: 24 meV
wall leakage (4 eV): 0.33 nm, 6.5 % of R
kT at 300 K: 25.85 meV; thermal length 7.86 nm
doping 1e+17 cm^-3: one donor per 127 nm of wire
ionised fraction, wire (all donors on axis): 10.0 %
ionised fraction, bulk: 88.1 %
all tests passed
```
